# Drift time of a doubly charged vacancy across a thin film

## The problem

An oxygen vacancy in a perovskite film carries charge $q=+2e$, where $e$ is the elementary charge. At $T=300$ K its diffusivity is $D=1.0\times10^{-12}\ \mathrm{cm^2/s}$. The film has thickness $L=100$ nm, and the field inside it is uniform, $E=0.10$ MV/cm. How long does the vacancy take to drift from the positive electrode to the negative one?

Here $D$ describes the random motion of the vacancy itself. The vacancy is isolated: it meets no traps, and its charge does not change the field. The $x$ axis runs from the positive electrode at $x=0$ to the negative one at $x=L$, so $E>0$ and the vacancy drifts towards larger $x$. The voltage across the film is $V=EL=1.00$ V.

## A tempting solution

Mobility and diffusivity are linked by the thermal voltage, which at 300 K is $k_BT/e=25.852$ mV. One therefore writes

$$
\mu=\frac{D}{k_BT/e}
=\frac{1.0\times10^{-12}\ \mathrm{cm^2/s}}{0.025852\ \mathrm V}
=3.87\times10^{-11}\ \mathrm{cm^2/Vs}.
$$

With $E=10^5$ V/cm the velocity is $\mu E=3.87\times10^{-6}$ cm/s, and $L=10^{-5}$ cm gives

$$
t=\frac{L}{\mu E}=2.585\ \mathrm s .
$$

The units are right and the arithmetic is right. The answer is too long by a factor of two.

## Where the fault lies

The relation $\mu=D/(k_BT/e)$ holds for a carrier of charge $e$. To see where the charge enters, write the flux of vacancies of density $n$ as diffusion plus drift:

$$
J=-D\frac{dn}{dx}+\mu nE .
$$

The same $D$ and $\mu$ must describe thermal equilibrium, where $J=0$. In a potential $\phi$, with $E=-d\phi/dx$, the energy of a vacancy is $q\phi$. For dilute vacancies the equilibrium density is $n\propto\exp(-q\phi/k_BT)$, so

$$
\frac{dn}{dx}=-\frac{q}{k_BT}\frac{d\phi}{dx}\,n=\frac{qE}{k_BT}\,n .
$$

Inserting this in $J=0$ gives $-DqE/(k_BT)+\mu E=0$ after division by $n$, hence

$$
\mu=\frac{qD}{k_BT}.
$$

The charge here is the full charge of the moving object. For $q=2e$ the voltage that belongs in the denominator is $k_BT/2e$, half the value used above. The diffusivity is given, so it is not doubled as well: the charge changes the response to the field at fixed $D$.

## The right solution

The mobility is

$$
\mu=\frac{2\times1.0\times10^{-12}}{0.025852}
=7.736\times10^{-11}\ \mathrm{cm^2/Vs},
$$

and the drift velocity is $v=\mu E=7.736\times10^{-6}$ cm/s, or 77.36 nm/s. The drift time is

$$
t=\frac Lv=\frac{Lk_BT}{qDE}
=\frac{100\ \mathrm{nm}}{77.36\ \mathrm{nm/s}}
=1.29\ \mathrm s\approx1.3\ \mathrm s .
$$

At fixed field $t$ grows as $L$. At fixed voltage, $E=V/L$ and it grows as $L^2$.

The field in this formula is the macroscopic field, although the field at an ion in a polarizable crystal differs from it. Over one lattice period the strongly varying microscopic part of the field does no net work. The energy gained per period is $q$ times the macroscopic field times the period, and this sets the bias of the motion.

## Is the response linear?

The drift law assumes that the field biases each hop weakly. This can be checked on the oxygen sites of a cubic perovskite with lattice constant $a$. Each site has eight nearest oxygen sites. Let $\Gamma$ be the zero-field hop rate to one of them, and let the field lie along the cube axis $z$.

The oxygen sites form three sublattices, named after the axis of their Ti–O–Ti bond. From an $x$ or $y$ site, four of the eight hops change $z$; from a $z$ site, all eight do. Each such hop changes $z$ by $\pm a/2$, with equally many up and down. The average number of $z$-changing hops is therefore $(4+4+8)/3=16/3$.

At zero field the mean displacement from every site vanishes, so successive displacements are uncorrelated. The diffusivity is then half the mean square displacement per unit time:

$$
D=\frac12\cdot\frac{16}{3}\,\Gamma\left(\frac a2\right)^2=\frac23a^2\Gamma .
$$

In the field, a hop along $+z$ lowers the energy by $qEa/2$. If the saddle point lies midway, the barrier falls by half of this, and for a backward hop it rises by the same amount. The rates become $\Gamma e^{\pm u}$ with

$$
u=\frac{qEa}{4k_BT}.
$$

The total rate from an $x$ to a $z$ site is $2\Gamma(e^u+e^{-u})$, and so is the reverse rate. The same holds for $y$ and $z$, while $x$ and $y$ exchange at rate $4\Gamma$ both ways. The three sublattices thus stay equally occupied. On average $8/3$ hops lead up and $8/3$ down, so

$$
v=\frac83\,\Gamma\,\frac a2\left(e^u-e^{-u}\right)=\frac83a\Gamma\sinh u .
$$

For small $u$, $\sinh u\approx u$ and

$$
v\approx\frac83a\Gamma\,\frac{qEa}{4k_BT}
=\frac23a^2\Gamma\,\frac{qE}{k_BT}=\frac{qD}{k_BT}E .
$$

The hopping model thus reproduces the mobility, including the factor $q=2e$. Dividing the full velocity by this limit gives

$$
\frac{v}{\mu E}=\frac{\sinh u}{u}\approx1+\frac{u^2}{6}.
$$

With $a=0.39$ nm, a rough value for SrTiO$_3$, $u=0.0754$ and the velocity gain is 0.095 %, which is negligible here. At ten times the field, which is the rough breakdown field quoted below, $u=0.754$; the leading term $u^2/6$ is 9.5 % and the full correction 9.8 %. In this model the linear law is then no longer good to the two figures quoted. The size of the correction depends on the saddle lying midway on the straight line between the two sites. Moving it $0.1a$ off that line, one way or the other, leaves the linear mobility unchanged but changes the gain to 0.13 % or 0.02 % at the given field and to 12 % or 3 % at ten times the field.

## Drift and diffusion together

The velocity gives the mean motion, but vacancies also diffuse. Suppose a vacancy starts at a blocking electrode at $x=0$ and is counted when it first reaches $x=L$. Let $\tau(x)$ be the mean remaining time from position $x$. During a short time $dt$ the vacancy moves by $\delta$, with $\langle\delta\rangle=v\,dt$ and $\langle\delta^2\rangle=2D\,dt$. Therefore

$$
\tau(x)=dt+\langle\tau(x+\delta)\rangle
=dt+\tau+v\tau'\,dt+D\tau''\,dt ,
$$

which gives

$$
D\tau''+v\tau'=-1,\qquad \tau'(0)=0,\qquad \tau(L)=0 .
$$

The first condition expresses the blocking electrode, the second the arrival. The equation is of first order in $\tau'$. Its general solution is $\tau'=-1/v+Ce^{-vx/D}$, and $\tau'(0)=0$ fixes $C=1/v$. Integrating from $0$ to $L$,

$$
\tau(0)=-\int_0^L\tau'\,dx=\frac1v\int_0^L\left(1-e^{-vx/D}\right)dx
=\frac Lv\left[1-\frac{1-e^{-P}}{P}\right],
$$

where

$$
P=\frac{vL}{D}=\frac{qV}{k_BT}
$$

compares the electrical energy gained across the film with the thermal energy.

For small $P$, $e^{-P}\approx1-P+P^2/2$, so the bracket tends to $P/2$. Since $L/v=L^2/(DP)$, the time tends to $L^2/(2D)$, the diffusive result. For this film it is 50 s, and it would be the wrong formula at 1 V. The two limits $L/v$ and $L^2/(2D)$ are equal at $P=2$, that is at $V=k_BT/e\approx26$ mV; the mean time comes within 10 % of $L/v$ only from $P\approx10$, or about 130 mV.

Here $P=77.36$, so the mean arrival time is $1.2926\,(1-1/77.36)=1.276$ s. It is 1.3 % shorter than $L/v$ because the blocking electrode turns back vacancies that would otherwise wander behind the start. Both times round to 1.3 s.

The spread follows from $w(x)=\langle e^{-st}\rangle$, the average over arrival times $t$ from position $x$. The same short-time argument, with $w(x)=e^{-s\,dt}\langle w(x+\delta)\rangle$, gives

$$
Dw''+vw'=sw,\qquad w'(0)=0,\qquad w(L)=1 .
$$

Measure length in $D/v$ and time in $D/v^2$, so that $\xi=vx/D$ and $\sigma=sD/v^2$. Then $w''+w'=\sigma w$, whose exponents are

$$
r=\frac{-1+\sqrt{1+4\sigma}}2=\sigma-\sigma^2+\dots
\quad\text{and}\quad -(1+r).
$$

Write $w=Ae^{r\xi}+Be^{-(1+r)\xi}$. The condition at $\xi=0$ gives $B=Ar/(1+r)$. At $\xi=P$ the second term is smaller by a factor of order $e^{-P}$ and is dropped, so $A=e^{-rP}$. Hence

$$
w(0)=A+B=e^{-rP}\,\frac{1+2r}{1+r}.
$$

Taking the logarithm to second order,

$$
\ln w(0)=-rP+r-\tfrac32r^2
=-(P-1)\sigma+\left(P-\tfrac52\right)\sigma^2 .
$$

The logarithm of $\langle e^{-\sigma\theta}\rangle$ begins with minus the mean of $\theta$ times $\sigma$, plus half its variance times $\sigma^2$. The mean is therefore $P-1$, in agreement with the result above, and the variance is $2P-5$. In ordinary units the standard deviation is

$$
\Delta t=\frac{D}{v^2}\sqrt{2P-5}=\frac Lv\,\frac{\sqrt{2P-5}}P
=1.2926\times\frac{\sqrt{149.7}}{77.36}=0.20\ \mathrm s .
$$

Vacancies released together thus arrive over a range of some tenths of a second. As a test, the arrival-time equations were solved for a chain of 4000 sites with biased hops. They gave a mean of 1.2760 s and a spread of 0.2045 s, against 1.2759 s and 0.2044 s from the formulas.

## The number beside a real film

Take a SrTiO$_3$ film as an example. The hop rate implied by the given diffusivity is $\Gamma=3D/(2a^2)=986\ \mathrm{s^{-1}}$. With $\Gamma=\nu e^{-E_m/k_BT}$ and a rough attempt frequency $\nu=10^{13}\ \mathrm{s^{-1}}$, the migration barrier is

$$
E_m=k_BT\ln\frac{\nu}{\Gamma}
=0.025852\ \mathrm{eV}\times23.04=0.60\ \mathrm{eV}.
$$

This is a plausible rough value for an oxygen vacancy in SrTiO$_3$. The drift time is very sensitive to it: a barrier higher by 0.1 eV, at the same $\nu$ and $T$, multiplies the time by $e^{0.1/0.025852}\approx48$, to about a minute. The field is a tenth of a rough breakdown field of 1 MV/cm. Two assumptions of the problem, free motion and a uniform field, are relaxed below. For the rough values chosen there, trapping raises the mean time by a factor of about 23, while the distortion of the field by space charge, taken alone, lengthens the drift time only to about 1.5 s; other values can change this order.

**Temperature.** At fixed field and barrier, $t\propto T/D\propto Te^{E_m/k_BT}$. Between 300 K and 358 K, a warm operating temperature,

$$
\frac{t(358\ \mathrm K)}{t(300\ \mathrm K)}
=\frac{358}{300}\exp\left[23.04\left(\frac{300}{358}-1\right)\right]
\approx\frac1{35}.
$$

The drift time falls to about 37 ms. The prefactor alone would lengthen it by 19 %; the faster hopping outweighs this.

**Trapping.** A negatively charged acceptor on a Ti site attracts the vacancy. Suppose that a vacancy next to an acceptor is bound by $E_b$, and that all its hops from there are slowed by $e^{-E_b/k_BT}$. The relative probabilities of the next sites are unchanged, so the path is statistically the same, but each visit to a trap lasts longer by $e^{E_b/k_BT}$. If a fraction $x_t$ of the oxygen sites are traps, the mean time is multiplied by

$$
F=(1-x_t)+x_te^{E_b/k_BT}=1+x_t\left(e^{E_b/k_BT}-1\right).
$$

A Ti site has six oxygen neighbours and there are three oxygen sites per Ti site. A small acceptor fraction $c$ therefore gives $x_t=6c/3=2c$. For rough values $c=10^{-4}$ and $E_b=0.30$ eV, the exponential is $1.1\times10^5$, so $F\approx23$ and the mean time becomes about 30 s.

This mean hides a large scatter. A free crossing takes about $8\times986\times1.29\approx10^4$ hops, of which a fraction $2\times10^{-4}$, or about two on average, end on trap sites. Each such visit lasts about $1.1\times10^5/(8\times986)\approx14$ s. The visits come in groups, because the six trap sites around an acceptor are close neighbours: a vacancy that reaches one of them often visits several, while many vacancies cross without meeting any. The 30 s is thus an average over many vacancies, not the time of a typical one. The estimate also takes the traps to be empty and the charge of the acceptors to be balanced by other charges, so that the field stays uniform. It must not be applied if the quoted $D$ was obtained from motion that already included trapping.

**Space charge.** If mobile vacancies of density $n$ have left fixed acceptors behind, the film holds a charge density $-2en$. Gauss's law gives $dE/dx=-2en/(\varepsilon_0\varepsilon_r)$, so the field falls across the film by

$$
\Delta E=\frac{2enL}{\varepsilon_0\varepsilon_r}.
$$

For rough values $n=10^{18}\ \mathrm{cm^{-3}}$ and $\varepsilon_r=300$, $\Delta E=0.121$ MV/cm, which is $\rho=1.21$ times the applied field $E_0=V/L$. At fixed voltage the mean field stays $E_0$, so

$$
E(x)=E_0\left(1+\frac\rho2-\rho\frac xL\right).
$$

The drift time of one more vacancy through this frozen profile is

$$
\int_0^L\frac{dx}{\mu E(x)}
=\frac{L}{\mu E_0}\,\frac1\rho\ln\frac{1+\rho/2}{1-\rho/2}
=1.29\ \mathrm s\times\frac{\ln(1.605/0.395)}{1.21}
\approx1.5\ \mathrm s .
$$

The time gained in the strong field near the positive electrode is less than the time lost in the weak field near the negative one. This figure counts only the distortion of the field. The acceptors left behind are also empty traps: if singly charged they number $2\times10^{18}\ \mathrm{cm^{-3}}$, or $c\approx1.2\times10^{-4}$, and with $E_b=0.30$ eV they give $F\approx27$ and a mean time of about 40 s. The change is modest here, but the expression diverges as $\rho\to2$, where the field vanishes at the negative electrode and pure drift no longer describes the arrival. For the field to vary by no more than 10 % of $E_0$, the density must stay below about $8\times10^{16}\ \mathrm{cm^{-3}}$ at this thickness, voltage and permittivity.

## Which diffusivity, and what the time means

The calculation needs the diffusivity of vacancies. A tracer experiment gives that of oxygen atoms, which is much smaller: an atom can hop when a vacancy is next to it, and every vacancy hop moves one atom. Apart from a correlation factor of order one, the atomic diffusivity is $D$ times the vacant fraction of oxygen sites. At $10^{18}$ vacancies per $\mathrm{cm^3}$ and three oxygen sites per volume $a^3$, this fraction is about $2\times10^{-5}$. If the given number were a tracer diffusivity, the vacancies would be some $5\times10^4$ times faster and would cross in tens of microseconds. With the same $\nu$ this would imply a barrier near 0.32 eV, well below the 0.6 eV found above, so for SrTiO$_3$ at 300 K the given number fits a vacancy diffusivity rather than a tracer one.

Nor is 1.3 s a lifetime of the film. It is the time in which an isolated, free vacancy can be carried from one electrode to the other. Whether leakage then rises depends on how many vacancies move, where they collect and how they alter the electronic barriers at the electrodes, none of which enters $t=Lk_BT/(qDE)$. The values used here are collected in the numerical output below.

## Values computed for the example and the checks

```
INPUTS
vacancy charge: 2 e
vacancy diffusivity: 1.0e-12 cm2/s
temperature: 300 K
film thickness: 100 nm
field: 0.10 MV/cm
voltage: 1.00 V
DRIFT
thermal voltage kT/e: 25.852 mV
mobility: 7.736e-11 cm2/Vs
drift velocity: 77.36 nm/s
drift time: 1.2926 s
wrong time if charge were e: 2.585 s
diffusive time L^2/(2D): 50.0 s
HOPPING AND SPREAD
lattice constant (rough): 0.39 nm
hop parameter u: 0.0754 (no unit)
velocity gain from sinh law: 0.095 %
P = qV/kT: 77.36 (no unit)
mean arrival time, formula: 1.2759 s
mean arrival time, chain: 1.2760 s
spread of arrival time, formula: 0.2044 s
spread of arrival time, chain: 0.2045 s
TEMPERATURE OF USE
attempt frequency (rough): 1.0e+13 1/s
hop rate to one neighbour: 986.2 1/s
implied migration barrier: 0.596 eV
hot temperature: 358 K
drift time when hot: 36.9 ms
speed-up when hot: 35.0 times
TRAPPING
acceptor fraction of Ti sites (rough): 1.0e-04
trap fraction of oxygen sites: 2.0e-04
binding energy (rough): 0.30 eV
slow-down by traps: 22.9 times
drift time with traps: 29.6 s
SPACE CHARGE AND BREAKDOWN
relative permittivity (rough): 300
vacancy density (rough): 1.0e+18 1/cm3
field difference after removal: 0.121 MV/cm
ratio to applied field: 1.21
density for 10 % difference: 8.29e+16 1/cm3
breakdown field (rough): 1.0 MV/cm
applied field / breakdown field: 0.10
```
